Sigmoidal oxygen uptake on hydrogen-terminated silicon does not prove autocatalysis

In the example below, the oxidised fraction of a hydrogen-terminated silicon surface is 1.05 × 10⁻⁴ after 10 s and 9.55 × 10⁻³ after 100 s. Ten times the exposure gives 91 times the oxide. The uptake rate goes on rising for 11 minutes, until a quarter of the surface has oxidised, and then falls. The curve has the S shape expected if oxide promoted its own growth. Yet in this model no part of the surface influences any other.

Autocatalysis here means that oxide already present raises the rate at which the remaining surface oxidises. The rising rate above has another source: a supply of bare silicon that must first be created.

**The counter-example**

Take the monohydride Si(100) surface, whose atoms are paired in dimers with one hydrogen atom on each silicon atom. The unit of the model is one dimer. Its two hydrogen atoms leave together as H₂, and one O₂ molecule then oxidises the bare dimer. With this pairing, both steps are first order in the number of dimers. The model keeps each pair on its dimer until it desorbs. On a real surface at 700 K, hydrogen hops between dimers much faster than it leaves, so some early vacancies sit on half-filled dimers. Suppose that pairing is favoured by about 0.25 eV and only fully bare dimers oxidise. If hopping were fast enough to keep the hydrogen in equilibrium, the coverage at 10 s would be about a quarter of the value given here and the onset steeper than quadratic, though the curve would keep its S shape. Vacancies are created in pairs and take time to separate, so slower hopping can give a smaller reduction and a different early slope. The H₂ is pumped away, and temperature and oxygen pressure are constant.

Let H, B and θ be the fractions of dimers that are hydrogenated, bare and oxidised, so that H + B + θ = 1. With removal rate k₁ and oxidation rate k₂,

H′ = −k₁H
B′ = k₁H − k₂B
θ′ = k₂B

where a prime is a time derivative. At t = 0 all dimers are hydrogenated: H = 1, B = θ = 0.

The parameters are rough typical values: a desorption barrier of 2.5 eV, a prefactor of 10¹⁵ s⁻¹ and an O₂ sticking probability of 0.02 on bare dimers. At 700 K the thermal energy is 0.06032 eV, so

k₁ = 10¹⁵ exp(−2.5/0.06032) s⁻¹ ≈ 1.00 × 10⁻³ s⁻¹.

Oxygen at p = 10⁻⁷ Torr and T = 300 K strikes the surface with flux p/√(2πmk_BT) = 3.585 × 10¹³ cm⁻² s⁻¹, where m is the mass of O₂. One dimer occupies the square of the lattice constant, 0.543 nm, so there are 3.392 × 10¹⁴ dimers per cm². Hence

k₂ = 0.02 × 3.585 × 10¹³ / (3.392 × 10¹⁴) s⁻¹ ≈ 2.11 × 10⁻³ s⁻¹.

The first rate equation gives H = exp(−k₁t). Multiplying the second by exp(k₂t) turns its B terms into one derivative:

[B exp(k₂t)]′ = k₁ exp[(k₂ − k₁)t].

Integrating from B(0) = 0 and dividing by exp(k₂t), for k₁ ≠ k₂,

B = k₁[exp(−k₁t) − exp(−k₂t)]/(k₂ − k₁).

Since θ = 1 − H − B, putting H over the same denominator gives

θ = 1 − [k₂ exp(−k₁t) − k₁ exp(−k₂t)]/(k₂ − k₁).

For equal rates k, the integrated equation gives B = kt exp(−kt), and θ = 1 − (1 + kt)exp(−kt).

At 300 s, H = 0.740, B = 0.189 and θ = 0.070. Nearly a fifth of the surface has lost its hydrogen but has not yet taken up oxygen. This bare population drives the rate.

**The general statement**

For independent units with constant k₁, k₂ > 0, all hydrogenated at the start, the following holds.

(a) The uptake satisfies (k₁k₂t²/2)[1 − (k₁ + k₂)t/3] ≤ θ ≤ k₁k₂t²/2, so its onset is quadratic.

(b) The curve has a single inflection, at t* = ln(k₁/k₂)/(k₁ − k₂), or at 1/k when both rates equal k.

(c) The coverage at the inflection is at most 1 − 2/e ≈ 0.264, reached when the rates are equal.

A sigmoidal curve is therefore compatible with a complete absence of autocatalysis.

*Proof of (a).* A dimer that is bare at time t lost its hydrogen at some earlier time s and has since escaped oxidation. Summing over s,

B = k₁ ∫₀ᵗ exp[−k₁s − k₂(t − s)] ds.

The exponent has the form −x with x ≥ 0, and then 1 − x ≤ exp(−x) ≤ 1. Since ∫₀ᵗ s ds = ∫₀ᵗ (t − s) ds = t²/2,

k₁[t − (k₁ + k₂)t²/2] ≤ B ≤ k₁t.

Multiplying by k₂ and integrating once more over time gives the stated bounds: t becomes t²/2, and t²/2 becomes t³/6.

The two powers of time have a plain meaning. The bare population first grows as k₁t, and oxidation at rate k₂ accumulates it. In the example k₁k₂/2 = 1.059 × 10⁻⁶ s⁻², which predicts 1.059 × 10⁻⁴ at 10 s, 1% above the full solution. At 100 s it is 11% above the full solution, and at 700 s it gives 0.52 against 0.26. The quadratic law belongs to times short compared with 3/(k₁ + k₂), here about 960 s.

*Proof of (b).* Differentiating θ′ gives θ″ = k₂(k₁H − k₂B), so the inflection is where k₂B = k₁H. For unequal rates,

B/H = k₁{1 − exp[−(k₂ − k₁)t]}/(k₂ − k₁).

Its derivative is k₁exp[−(k₂ − k₁)t] > 0, so B/H rises steadily from zero. If k₂ > k₁ it tends to k₁/(k₂ − k₁), which exceeds k₁/k₂; if k₂ < k₁ it grows without limit. Either way it crosses k₁/k₂ once. At the crossing,

exp[−(k₂ − k₁)t*] = 1 − (k₂ − k₁)/k₂ = k₁/k₂,

and the logarithm gives t*. For equal rates B/H = kt, which reaches 1 at t* = 1/k.

*Proof of (c).* Put r = k₁/k₂. Then k₁t* = r ln r/(r − 1), so H* = r^(−r/(r−1)). With B* = rH*,

θ* = 1 − (1 + r) r^(−r/(r−1)).

Write r = exp(2u). Then ln(1 + r) = u + ln(2 cosh u), and r ln r/(r − 1) = u exp(u)/sinh u = u + u coth u. Therefore

ln(1 − θ*) = ln 2 + ln cosh u − u coth u = ln(2/e) + G(u),
G(u) = 1 + ln cosh u − u coth u.

G is even in u and tends to 0 as u → 0. For u > 0,

G′ = tanh u − coth u + u/sinh²u = (u cosh u − sinh u)/(sinh²u cosh u).

The numerator vanishes at u = 0 and has derivative u sinh u > 0, so G′ > 0 and G ≥ 0. Hence 1 − θ* ≥ 2/e, with equality at r = 1. This completes the proof.

For the example, t* = 671 s (11.2 min) and θ* = 0.248, just below the limit. The maximum rate is 5.11 × 10⁻⁴ s⁻¹. The tangent at the inflection meets the time axis at

671.4 − 0.2478/(5.113 × 10⁻⁴) ≈ 187 s,

which is one possible definition of the induction time.

When one rate is much larger than the other, |u| is large, ln cosh u − u coth u tends to −ln 2, and θ* tends to zero. The curve then approaches 1 − exp(−kt), with k the slower rate, and the induction period becomes hard to see. A pronounced S shape in this model needs comparable rates.

**Why the curve looks autocatalytic**

Early on, θ′ ≈ k₁k₂t and t ≈ √[2θ/(k₁k₂)]. Eliminating time gives

θ′ ≈ √(2k₁k₂θ).

A plot of rate against coverage rises from the origin, as though oxide drove the reaction. But both quantities rise because time passes. Any steadily rising curve θ(t) can be inverted to t(θ), and its rate can then be written as some function f(θ). Such a function describes one run; it does not identify a cause.

A common autocatalytic form is

θ′ = (k₀ + kθ)(1 − θ).

Splitting 1/[(k₀ + kθ)(1 − θ)] into partial fractions and integrating from θ = 0 gives

ln{(k₀ + kθ)/[k₀(1 − θ)]} = (k₀ + k)t.

With E = exp[(k₀ + k)t], solving for θ gives

θ = k₀(E − 1)/(k + k₀E).

Its rate has slope k − k₀ − 2kθ with respect to θ, so for k > k₀ the inflection lies at θ = (1 − k₀/k)/2.

A least-squares fit of this law to the two-step curve over 0–5000 s gives k₀ = 3.39 × 10⁻⁴ s⁻¹ and k = 9.06 × 10⁻⁴ s⁻¹. The rms error in θ is 0.014 and the largest error is 0.040; a single exponential gives an rms error of 0.055. The fit therefore assigns a substantial autocatalytic constant to a surface that has no autocatalysis. Precise early data would expose it: its linear onset k₀t predicts about 0.034 at 100 s, where the two-step value is 0.0096.

**A quadratic onset does not exclude autocatalysis**

Suppose that oxide grows outward as discs from randomly placed point seeds of density N, with constant edge speed v. Oxidation occurs at the edge of existing oxide, which is autocatalysis in the sense defined above. A point is still unoxidised if no seed lies within distance vt. For random seeds this has probability exp(−πNv²t²), so

θ = 1 − exp(−πNv²t²) ≈ πNv²t² at early time.

This onset is also quadratic. With c = πNv², θ″ = 2c(1 − 2ct²)exp(−ct²), so the inflection is at ct² = 1/2, where θ = 1 − exp(−1/2) ≈ 0.393.

Feedback can also hide within the two-step scheme. Let oxide speed hydrogen removal, so that k₁ becomes k₁(1 + gθ) in a mean-field description. To leading order, inserting θ ≈ k₁k₂t²/2 gives an extra removal rate g k₁²k₂t²/2. One integration gives the extra bare fraction, g k₁²k₂t³/6. Multiplying by k₂ and integrating again gives

δθ = g k₁²k₂²t⁴/24.

The quadratic coefficient is untouched.

Nor does an inflection above 0.264 prove autocatalysis. It excludes the two-step model with its stated initial condition, but a longer chain can produce it. For three successive first-order steps of equal rate k, put x = kt. The fractions awaiting the first, second and third steps are exp(−x), x exp(−x) and (x²/2)exp(−x). The oxidation rate k(x²/2)exp(−x) peaks at x = 2, where

θ = 1 − (1 + 2 + 2)exp(−2) ≈ 0.323.

**Experiments that ask a better question**

The first is to stop the oxygen for a time τ while the sample stays hot. The oxide coverage stays fixed, but hydrogen continues to leave and bare dimers accumulate. When oxygen returns at the same pressure, the uptake rate has been multiplied by

1 + H[1 − exp(−k₁τ)]/B,

with H and B taken at the moment of stopping. In the example, stopping at 300 s for 300 s raises B from 0.189 to 0.381, so the rate doubles (factor 2.02). A law in which the rate depends on θ alone predicts no change.

A jump shows that the rate depends on something besides the oxide coverage. A hidden intermediate is one explanation; fresh oxide that rearranges during the pause and frees blocked sites is another. Nor does a jump exclude feedback acting alongside. The test also needs hydrogen removal to proceed without oxygen, and the bare dimers must not be contaminated during the pause.

To look for feedback, pre-oxidise a random fraction x of the dimers and leave the rest hydrogenated, with none bare. Initially B′ = k₁(1 + gx)(1 − x), so the new uptake per remaining dimer starts as

(θ − x)/(1 − x) ≈ (1 + gx)k₁k₂t²/2.

Without feedback, the remaining dimers follow the original curve at all times, because each obeys the same independent process. For x = 0.2 and g = 0, the half-time of the remaining dimers stays at 1200 s. For g = 1, it falls from 1113 s to 1025 s.

**Bare sites and the real surface**

The quadratic onset depends on a fully hydrogenated start. A small bare fraction b₀, and direct oxidation of hydrogenated dimers at a small rate k_d, add a term (k₂b₀ + k_d)t to leading order. Equating k₂b₀t with k₁k₂t²/2 gives a crossover at 2b₀/k₁, which is 20 s for 1% bare dimers. At 10 s the slope of ln θ against ln t then falls from 1.99 to 1.32. Direct oxidation at an assumed 0.001k₂ has its crossover at 2 s. Heating from 300 K at 10 K/s before admitting oxygen would itself bare 0.16% of the dimers. That is enough to raise the coverage at 10 s by about a third and to lower the ratio between 100 s and 10 s from 91 to about 71.

The example represents a heated surface in dilute oxygen, at a pressure far below that of ordinary furnace oxidation. In the model, a complete first layer holds two oxygen atoms per dimer, equivalent to 0.154 nm of SiO₂ at a density of 2.2 g/cm³; the inflection corresponds to 0.038 nm. These are areal amounts expressed as thickness, not continuous films, and the model says nothing about growth beyond the first layer. Nor do its rates carry over to a wafer stored in room air: with this barrier, thermal hydrogen loss at 300 K is negligible, so removal there needs another chemical route.

Of the changes listed in the numerical output, an error in temperature has the largest effect: +5 K raises the coverage at 671 s by 0.061, a quarter of its value. Lowering the desorption barrier by 0.7%, or 0.018 eV, has the same effect, because, for a fixed prefactor, k₁ depends only on the ratio of barrier to temperature. The barrier is only a rough value: lowering it by 0.1 eV would add 0.37 at 671 s, and raising it by 0.1 eV would remove 0.19. The sticking probability is also a rough value: by the closed formula, doubling it would add 0.10 at 671 s. Among the neglected processes, further oxygen uptake on oxidised dimers at an assumed 0.1k₂ adds 0.013 of a first layer, and feedback with g = 1 adds 0.011. One per cent of initially bare dimers adds 0.005. Loss of oxide as SiO, with a rough barrier of 3.0 eV and prefactor of 10¹⁶ s⁻¹, removes about 0.0001. These shifts depend on the assumed strengths. They change the timing and height of the curve. Among them, only those that add an early linear term remove its quadratic onset; the hydrogen hopping described at the start can alter it too. The numerical output lists the values used for the temperature shift and the neglected processes; the estimates for hopping, sticking and barrier are separate from it.

Numbers as computed

```
Sample temperature: 700 K
O2 gas temperature: 300 K
O2 pressure: 1e-07 Torr
H2 desorption barrier (rough): 2.5 eV
H2 desorption prefactor (rough): 1e+15 1/s
O2 sticking probability (rough): 0.02
Lattice constant (rough): 0.543 nm
Dimer density: 3.392e+14 1/cm^2
O2 flux: 3.585e+13 1/(cm^2 s)
Hydrogen removal rate k1: 0.001002 1/s
Oxidation rate k2: 0.002114 1/s
Onset coefficient k1*k2/2: 1.059e-06 1/s^2
t = 10 s: theta = 1.0481e-04, k1*k2*t^2/2 = 1.0591e-04, lower bound = 1.0481e-04
t = 100 s: theta = 9.5546e-03, k1*k2*t^2/2 = 1.0591e-02, lower bound = 9.4905e-03
t = 300 s: theta = 7.0382e-02, k1*k2*t^2/2 = 9.5315e-02, lower bound = 6.5614e-02
t = 700 s: theta = 2.6242e-01, k1*k2*t^2/2 = 5.1893e-01, lower bound = 1.4163e-01
Inflection time: 671.4 s
Inflection time: 11.19 min
Inflection coverage: 0.2478
Maximum uptake rate: 0.0005113 1/s
Tangent lag time: 186.8 s
Two-step inflection limit 1-2/e: 0.2642
Three-step inflection coverage, equal rates: 0.323
Island-growth inflection coverage: 0.393
SiO2 density used (rough): 2.2 g/cm^3
Equivalent oxide at theta=1: 0.154 nm
Equivalent oxide at inflection: 0.038 nm
Autocatalytic fit k0: 0.0003392 1/s
Autocatalytic fit k: 0.0009059 1/s
Autocatalytic fit inflection coverage: 0.313
Autocatalytic fit rms error in theta, 0-5000 s: 0.0144
Autocatalytic fit largest error in theta: 0.0395
Single-exponential fit rms error in theta: 0.0547
O2 stopped at 300 s for 300 s: H = 0.7404, B = 0.1892 -> 0.3814
Uptake rate after/before interruption: 2.016
g = 0: half-time of remaining dimers 1199.9 s; with 0.2 pre-oxidised 1199.9 s
g = 1: half-time of remaining dimers 1112.5 s; with 0.2 pre-oxidised 1025.3 s
Log-log slope at 10 s, no bare dimers: 1.990
Log-log slope at 10 s, 1% bare dimers: 1.321
Linear/quadratic crossover, 1% bare: 20.0 s
Linear/quadratic crossover, direct oxidation: 2.00 s
Bare fraction from heating at 10 K/s, O2 off: 0.00161
SiO loss inputs (rough): 3.0 eV, 1e+16 1/s; rate 2.52e-06 1/s
Oxygen shift at inflection, 1% initially bare dimers: +0.00510 first layers
Oxygen shift at inflection, direct oxidation, 0.001 k2: +0.00092 first layers
Oxygen shift at inflection, SiO loss: -0.00012 first layers
Oxygen shift at inflection, further uptake, 0.1 k2: +0.01331 first layers
Oxygen shift at inflection, oxide feedback g=1: +0.01124 first layers
Oxygen shift at inflection, temperature +5 K: +0.06084 first layers
```
